# Hysteresis-free stability of a ferroelectric in series with a MOS capacitor

**What dimensions fix**

Whether a state of the stack is stable depends on second derivatives of its energy. Four quantities enter: the curvature $f''$ of the ferroelectric's energy density with respect to polarisation (m/F), its background permittivity $\epsilon_b$ (F/m), its thickness $t$ (m), and the MOS capacitance per area $C_M$ (F/m²). With two independent units, farad and metre, they form two dimensionless groups, $\epsilon_b f''$ and $tC_M/\epsilon_b$. The stability boundary must therefore have the form

$$\epsilon_b f''=-\Phi\!\left(\frac{tC_M}{\epsilon_b}\right).$$

Thickness and MOS capacitance enter as a product. The free energy will give $\Phi(x)=1/(1+x)$.

**Assumptions and conventions**

The order is gate, ferroelectric, oxide, p-type silicon. Polarisation $P$, field $E$ and displacement are positive when they point from gate to silicon.

1. The film is uniformly polarised, with a smooth energy density $f(P)$.
2. There is no leakage and no trapped or fixed charge. The displacement in the film then equals the gate charge per area, $Q=\epsilon_bE+P$.
3. Temperature is constant and the gate voltage $V$, measured from flat band, is swept slowly. Charge follows at once; $P$ relaxes in the direction of the sign of $E-f'(P)$.
4. The oxide and silicon together have voltage $V_M(Q)$, with $V_M(0)=0$ and $dV_M/dQ=1/C_M>0$.

**Lemma 1 (free energy).** Per unit area, at fixed $V$,

$$G(P,Q;V)=t\left[f(P)+\frac{(Q-P)^2}{2\epsilon_b}\right]+\int_0^Q V_M(Q')\,dQ'-VQ .$$

*Proof.* The background field stores $\epsilon_bE^2/2$ per volume, and $E=(Q-P)/\epsilon_b$. The integral is the reversible work of charging the MOS part. The source supplies work $VQ$, which is subtracted at fixed voltage. ∎

Setting the first derivatives to zero gives

$$f'(P)=\frac{Q-P}{\epsilon_b}=E,\qquad tE+V_M(Q)=V .$$

The first equation is the ferroelectric's equation of state; the second says that the voltages add.

**Theorem 1 (local stability).** A stationary state has positive free-energy curvature in every direction if and only if

$$\boxed{\,f''(P)+\frac{1}{\epsilon_b+tC_M(Q)}>0\,}$$

*Proof.* The second derivatives are

$$G_{PP}=t\left(f''+\frac1{\epsilon_b}\right),\quad G_{PQ}=-\frac{t}{\epsilon_b},\quad G_{QQ}=\frac{t}{\epsilon_b}+\frac1{C_M}.$$

Since $G_{QQ}>0$, the matrix is positive definite exactly when its determinant is positive:

$$t\left(f''+\frac1{\epsilon_b}\right)\left(\frac t{\epsilon_b}+\frac1{C_M}\right)-\frac{t^2}{\epsilon_b^2}>0 .$$

Expanding, the terms $t^2/\epsilon_b^2$ cancel. Division by $t$ leaves

$$f''\left(\frac t{\epsilon_b}+\frac1{C_M}\right)+\frac1{\epsilon_bC_M}>0 .$$

Multiplying by $\epsilon_bC_M>0$ gives $f''(tC_M+\epsilon_b)+1>0$, which is the claim. ∎

If the left side is negative, the state is not a minimum. If it is zero, higher derivatives decide.

Two limits show the physics. For $C_M\to\infty$ the film is short-circuited and needs $f''>0$. For $C_M\to0$ its charge is fixed and it needs only $f''>-1/\epsilon_b$. A small series capacitance stabilises because a change of $P$ then creates a strong opposing field.

**Lemma 2 (capacitance form).** Define the film's differential capacitance by $1/C_F=t\,dE/dQ$. The state is stable if and only if

$$1+\epsilon_bf''>0\quad\text{and}\quad\frac1{C_F}+\frac1{C_M}>0 .$$

*Proof.* From $dE=f''dP$ and $dQ=dP+\epsilon_b\,dE=(1+\epsilon_bf'')dP$,

$$\frac1{C_F}=\frac{tf''}{1+\epsilon_bf''},\qquad \frac1{C_F}+\frac1{C_M}=\frac{1+(\epsilon_b+tC_M)f''}{C_M(1+\epsilon_bf'')} .$$

The last numerator has the sign of the expression in Theorem 1. If $1+\epsilon_bf''>0$, the sum has that sign too. Conversely, Theorem 1 gives $f''>-1/(\epsilon_b+tC_M)>-1/\epsilon_b$, so a stable state satisfies both inequalities. ∎

For $C_F<0$ the second inequality reads $1/C_M>1/|C_F|$, that is, $|C_F|>C_M$.

The first inequality cannot be dropped. If $1+\epsilon_bf''<0$, then $f''<0$, and numerator and denominator are both negative: the sum is positive although the state is unstable.

**Theorem 2 (no hysteresis).** Let $1+\epsilon_bf''>0$ for all $P$, let $C_M$ be continuous, and let $f'(P)\to\pm\infty$ as $P\to\pm\infty$. A full sweep is free of hysteresis if and only if

$$\frac{dV}{dQ}=\frac1{C_F(Q)}+\frac1{C_M(Q)}\ge0$$

at every charge, with no interval on which it vanishes.

*Proof.* The map $Q=P+\epsilon_bf'(P)$ is strictly increasing and covers all charges, so each $Q$ has one $P$. Inserting it into the voltage equation defines a curve $\mathcal V(Q)=tf'(P(Q))+V_M(Q)$, whose slope is the sum above. The film term tends to $\pm\infty$ and $V_M$ increases, so $\mathcal V$ covers all voltages.

If the condition holds, $\mathcal V$ is strictly increasing. Each voltage has one stationary state. As $G$ grows without limit at large $|P|$ or $|Q|$, that state is the minimum, and both sweep directions reach it.

Suppose instead that the slope is negative at $Q_0$, with $P_0=P(Q_0)$ and $V_0=\mathcal V(Q_0)$. Hold $P=P_0$ and take $V<V_0$. The charge solves $t(Q-P_0)/\epsilon_b+V_M(Q)=V$, whose left side increases with $Q$, so $Q<Q_0$ and $E<f'(P_0)$. The polarisation is driven down, and an upward sweep cannot cross $P_0$ while $V<V_0$. Nor can its state approach $P_0$ as $V\to V_0$, because just to the left of $Q_0$ the curve has $\mathcal V>V_0$. The same argument with signs reversed keeps a downward sweep above $P_0$. At $V_0$ the two sweeps are in different states.

If the slope vanishes on an interval, a range of charges shares one voltage and the state there is not unique, so this marginal case is excluded. ∎

Positive curvature at one bias therefore proves local stability, while a hysteresis-free full sweep needs the condition over the whole charge range.

**Corollary (thickness limit).** Take $f=-aP^2/2+bP^4/4$ with $a,b>0$. Zero field gives $P_r^2=a/b$. The field $-aP+bP^3$ is extremal where $-a+3bP^2=0$, at $P=P_r/\sqrt3$, and its value there is

$$-\frac{aP_r}{\sqrt3}\left(1-\frac13\right)=-\frac{2aP_r}{3\sqrt3}\equiv-E_c .$$

Hence $a=3\sqrt3E_c/(2P_r)$ and $b=a/P_r^2$. Where $f''<0$, Theorem 1 requires $\epsilon_b+tC_M<1/|f''|$. If $a\epsilon_b<1$, every thickness below

$$t^*=\min_{f''<0}\frac{1/|f''(P)|-\epsilon_b}{C_M(Q(P))}$$

is free of hysteresis, and every thickness above it has an unstable stretch. Since $|f''|\le a$ there and $C_M<C_{ox}$, the oxide capacitance,

$$t^*>t_{safe}=\frac{1/a-\epsilon_b}{C_{ox}} .$$

The safe limit needs no silicon model. If $a\epsilon_b\ge1$, the state $P=0$ is unstable at every positive thickness.

**Lemma 3 (silicon charge).** Let $N_A$ be the bulk hole density, $V_t=k_BT/q$, $u$ the potential divided by $V_t$, $r=(n_i/N_A)^2$ and $L^2=\epsilon_sV_t/(qN_A)$. With Boltzmann carriers, holes $N_Ae^{-u}$, electrons $rN_Ae^u$ and ionised acceptors $N_A(1-r)$, Poisson's equation is

$$L^2u''=1-e^{-u}+r(e^u-1).$$

Multiplying by $u'$ and integrating from the bulk, where $u=u'=0$, gives

$$\tfrac12L^2u'^2=F(u)=e^{-u}+u-1+r(e^u-u-1).$$

For positive surface potential $u$ falls into the silicon, so Gauss's law gives $Q=-\epsilon_sV_tu'$ at the surface, or

$$Q=\operatorname{sgn}(u)\frac{\epsilon_sV_t}{L}\sqrt{2F(u)} .$$

Differentiating $Q^2$ yields

$$C_s=\frac1{V_t}\frac{dQ}{du}=\frac{\epsilon_s^2V_t}{L^2}\frac{F'(u)}{Q}>0,\qquad \frac1{C_M}=\frac1{C_{ox}}+\frac1{C_s},$$

because $F'$ and $Q$ both have the sign of $u$. In strong accumulation $F\approx e^{-u}$, so $C_s\approx|Q|/(2V_t)$ grows with charge and $C_M$ approaches $C_{ox}$. The electron term does the same in strong inversion.

**Worked example**

Rough values in the regime of ferroelectric hafnium-zirconium oxide are $P_r=20$ µC/cm², $E_c=1$ MV/cm and $\epsilon_b=20\epsilon_0$. Beneath it lie 1 nm of SiO₂ and silicon with $10^{18}$ acceptors per cm³ at 300 K. Then

$$a=\frac{3\sqrt3}{2}\,\frac{10^8\ \text{V/m}}{0.20\ \text{C/m}^2}=1.299\times10^9\ \text{m/F},\qquad \frac1a=86.94\,\epsilon_0 .$$

Here $a\epsilon_b=0.23<1$, and with oxide permittivity $3.9\epsilon_0$

$$t_{safe}=\frac{86.94-20}{3.9}\times1\ \text{nm}=17.2\ \text{nm}.$$

At flat band $C_M=1.461$ µF/cm², against $C_{ox}=3.453$ µF/cm². A test there alone would allow $17.16\times3.453/1.461=40.6$ nm. The minimum over all charges is $t^*=19.9$ nm, at $P=-2.16$ µC/cm² and $Q=-1.67$ µC/cm², in accumulation. There $|f''|=a[1-3(2.16/20)^2]=0.965a$ and $C_M=3.125$ µF/cm². Moving from flat band into accumulation, the rise of $C_M$ first lowers the limit; later the fall of $|f''|$ raises it. The inversion side alone gives 20.1 nm.

As a test of Theorem 1, the second derivatives of $G$ were found by finite differences at $P=-4.5$, 0, 1.5 and 6 µC/cm². In each case the lowest curvature was positive at 0.97 of the local thickness limit and negative at 1.03. The false positive of Lemma 2 was tested with $\epsilon_b=100\epsilon_0$ and a 15 nm film at $P=0$: the capacitance sum was positive and the lowest curvature negative.

Sweeps between −3 and 3 V, following the nearest minimum, show the global result. For 15 nm, the upward and downward polarisations differ by at most 0.01 µC/cm², the grid step. For 25 nm, which passes the flat-band test, they differ by up to 8.84 µC/cm², in a loop on the accumulation side that includes $V=0$ itself. On the inversion side the state jumps at 0.940 V going up and 0.753 V going down. The folds $dV/dQ=0$ predict 0.940 V and 0.754 V, a loop 0.19 V wide. The numerical output lists the remaining values.

**Remark (voltage gain).** Since the voltages add,

$$\frac{dV_M}{dV}=\frac{1/C_M}{1/C_M+1/C_F}=\frac1{1+C_M/C_F},$$

which exceeds one when $C_F<0$ and the state is stable. For 15 nm it is 1.14 at $Q=0.3$ µC/cm² and 3.10 at 1.0 µC/cm². The formula gives $C_M/|C_F|=1-1/1.137=0.12$ in the first case and $0.68$ in the second. Gain is large near the stability boundary, so it is bought with margin.

**Proposition (domain formation).** Add a gradient energy $\tfrac12g|\nabla P|^2$, treat the channel as a conductor, and perturb a uniform state by $p\cos kx$, independent of depth. The state is unstable if, for some $k$,

$$f''+gk^2+\frac1{tk[\epsilon_b\coth kt+\epsilon_{ox}\coth kt_{ox}]}<0 .$$

*Proof.* The ripple has no divergence inside the film, but leaves bound charge $p\cos kx$ at the oxide interface. Let the potential there be $\varphi\cos kx$. The solutions of Laplace's equation that vanish at gate and channel are hyperbolic sines, with slopes $k\varphi\coth kt$ on the film side and $-k\varphi\coth kt_{ox}$ on the oxide side. Gauss's law gives

$$k\varphi[\epsilon_b\coth kt+\epsilon_{ox}\coth kt_{ox}]=p .$$

The electrostatic energy per area is half the average of charge times potential, $p\varphi/4$. The local and gradient terms average to $tp^2(f''+gk^2)/4$. Terms linear in $p$ average to zero. The total is $(tp^2/4)[f''+gk^2+\varphi/(tp)]$, and a negative value means that the ripple grows. ∎

As $k\to0$, $k\coth kt\to1/t$ and the last term becomes $1/(\epsilon_b+tC_{ox})$, the uniform result with $C_M=C_{ox}$. Because the shape in depth is a trial, a positive expression does not prove stability.

For a rough $g=10^{-10}$ m³/F and 15 nm at $P=0$, the softest ripple has wavelength 5.65 nm, so $k=1.11\times10^9$ m⁻¹. The gradient term is $0.12\times10^9$ m/F and the electrostatic term $0.27\times10^9$ m/F, far below $a$. Dropping the oxide term, which covers any weaker response below the film, raises the latter only to $0.34\times10^9$ m/F. The film that is stable when uniform is thus unstable to domains. With a conducting channel, ripples of this depth-independent shape grow above 2.6 nm, or 7.4 nm for ten times larger $g$. Ripples that vary in depth can grow in thinner films, so these values are upper bounds on the onset of domains. Against these ripples, 15 nm would need $g\approx10^{-8}$ m³/F.

**The model beside real gate stacks**

Ferroelectric hafnia films are typically around 10 nm thick and polycrystalline, so the single-domain assumption is doubtful; in this model, with a conducting channel and the rough $g=10^{-10}$ m³/F, dropping it lowers the limit from 17 nm to at most a few nanometres. A coercive field taken from a film that switches by domains may also understate the uniform $E_c$. Doubling $E_c$ halves $1/a$ and gives $t_{safe}=(43.47-20)/3.9=6.0$ nm; above about 4.3 MV/cm, where $a\epsilon_b=1$, no thickness works.

The oxide is the next concern. Its field is 4.8 MV/cm at the critical charge, but 20.6 MV/cm after the 25 nm film's upward jump, beyond a rough breakdown field of 10 MV/cm. That computed loop would not be completed in a real oxide. The sweep of the 15 nm film also leaves the usable range: its oxide reaches 10 MV/cm at about −0.4 V and 1.3 V from flat band, so the sweep to ±3 V illustrates the theorem and is not an operating range. At $Q=1$ µC/cm² a tunnelling estimate (barrier 3.1 eV, mass 0.4 of the electron's) gives at least some tens of A/cm² if empty states lie behind the oxide, enough to carry that charge in some tens of nanoseconds or less. The estimate uses the prefactor of a triangular barrier, although the oxide drop is far below the barrier height; other common prefactors give a hundred to several hundred times more current, though they ignore the limited supply of electrons in the inversion layer, which keeps the value lower. Behind this oxide, however, lies an insulating film, so the electrons need traps at the interface or in the film. Where traps take them up, the shared-charge assumption fails for slow sweeps. Leakage through the film that balances the current does not repair this. At fixed $V$ an extra interface charge $\sigma$ changes $V_M$ by $\sigma/(C_M+C_F)$, and $C_M+C_F<0$ for a stable state with $C_F<0$. If each current rises with the voltage across its layer, both then change so as to increase $\sigma$, and the state drifts away.

Corrections to the silicon relax the uniform limit. Degenerate holes raise it at the critical charge from 19.9 to 21.7 nm; a 1 nm set-back of the carriers from the interface, taken separately, raises the minimum to 25.8 nm. Cooling acts the other way: if $a\propto T_0-T$ with a rough $T_0=700$ K and $\epsilon_b$ fixed, $t_{safe}$ falls to 14.7 nm at 250 K. The 15 nm film then loses its guarantee, though this does not prove hysteresis. As a design rule, $t<t_{safe}$ holds for a uniform, leak-free film with the quartic energy assumed here, evaluated at the coldest temperature of use. For another shape of the energy, with or without the further minimum at $P=0$ that a first-order ferroelectric can have, the limit can be lower for the same $P_r$ and $E_c$; the largest $|f''|$ where $f''<0$ must then replace $a$.

## Computed values

```
temperature: 300 K
remanent polarisation P_r (rough): 20.0 uC/cm2
single-domain coercive field E_c (rough): 1.0 MV/cm
background relative permittivity (rough): 20 
SiO2 thickness: 1.0 nm
SiO2 and Si relative permittivities: 3.9 and 11.7
acceptor density: 1.0e+18 cm-3
intrinsic density (rough): 1.0e+10 cm-3
Landau a: 1.2990e+09 m/F
Landau b: 3.2476e+10 m5/(F C2)
1/a divided by vacuum permittivity: 86.94 
product a*eb: 0.230 
oxide capacitance C_ox: 3.453 uF/cm2
flat-band MOS capacitance: 1.461 uF/cm2
smallest MOS capacitance: 0.296 uF/cm2
safe thickness t_safe: 17.16 nm
exact uniform limit t* (accumulation side): 19.86 nm
limit on inversion side only: 20.12 nm
limit from flat-band test alone: 40.56 nm
polarisation at t*: -2.16 uC/cm2
gate charge at t*: -1.67 uC/cm2
MOS capacitance at that charge: 3.125 uF/cm2
thin film: 15 nm
thin film, |C_F| at zero charge: 3.951 uF/cm2
thin film, largest up-down gap in P: 0.010 uC/cm2
polarisation grid step of the sweep: 0.010 uC/cm2
thin film gain at Q = 0.3 uC/cm2: 1.137 
thin film gain at Q = 1.0 uC/cm2: 3.100 
thick film: 25 nm
thick film, |C_F| at zero charge: 2.371 uF/cm2
thick film, largest up-down gap in P: 8.84 uC/cm2
inversion loop, up jump swept: 0.9400 V; fold 0.9399 V
inversion loop, down jump swept: 0.7525 V; fold 0.7535 V
inversion loop width from folds: 0.1864 V
polarisation after up jump: 8.74 uC/cm2
oxide field after up jump: 20.6 MV/cm
oxide field at t* charge: 4.8 MV/cm
charge at rough breakdown field 10 MV/cm: 3.45 uC/cm2
oxide field at Q = 1.0 uC/cm2: 2.90 MV/cm
rough tunnel current there: 6.1e+01 A/cm2
time for it to carry that charge: 16.5 ns
classical surface holes / N_v at t* charge: 11.2 
limit at t* charge, degenerate holes: 21.69 nm
uniform limit with 1 nm carrier set-back: 25.83 nm
t_safe at 250 K (rough Curie point 700 K): 14.69 nm
gradient coefficient g (rough): 1.0e-10 m3/F
domain-limited thickness for g: 2.61 nm
domain-limited thickness for 10 g: 7.35 nm
softest ripple wavelength, 15 nm film: 5.65 nm
g needed to keep 15 nm film uniform: 9.91e-09 m3/F
```
